# Hartree Energies of One Filled Subband at a Hard Wall: verification in Python

```python
"""
Result under test: for one filled subband at a hard wall (z = 0), Hartree only,
no depletion charge, potential energy V(0) = 0:
    E0 is proportional to ns^(2/3)   and   T = E0/5,
with E0 the subband eigenvalue and T the kinetic energy of the z motion.
Symbols (atomic units inside the program):
    ns sheet density, kappa permittivity, mz mass along z, m_par in-plane mass,
    gv number of filled valleys, p = psi^2, Q(z) = fraction of charge beyond z,
    F = 4 pi ns/kappa field (as a force) at the wall, V_inf = V far from the wall,
    L = (kappa/(4 pi mz ns))^(1/3) natural length, 1/(mz L^2) natural energy.
The coupled equations are solved on one fixed, unscaled grid for all densities.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import gammaincc

BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
PER_CM2 = (BOHR_NM * 1e-7) ** 2          # 1/cm^2 to 1/bohr^2
PER_CM3 = (BOHR_NM * 1e-7) ** 3
MV_CM = HARTREE / BOHR_NM * 10.0         # hartree/bohr to MV/cm (1 V/nm = 10 MV/cm)

# Rough parameters of a (100) MOS interface on high-purity silicon
mz, m_par, gv, kappa = 0.92, 0.19, 2, 11.7
kappa_ox, barrier_ev, m_ox, oxide_nm = 3.9, 3.1, 0.5, 10.0
gap_ev, acceptors_cm3, temperature = 1.1, 1e12, 1.0
ns_cm2 = 4e11
ns = ns_cm2 * PER_CM2

N = 6000
z = np.linspace(0.0, 2200.0, N + 2)
h = z[1] - z[0]


def integral(f):
    return np.trapezoid(f, z) if hasattr(np, "trapezoid") else np.trapz(f, z)


def natural_length(density):
    return (kappa / (4 * np.pi * mz * density)) ** (1 / 3)


def solve(density, depletion=0.0):
    """Self-consistent ground state; depletion is a remote fixed sheet density."""
    F = 4 * np.pi * density / kappa
    v_dep = 4 * np.pi * depletion / kappa * z
    length = natural_length(density)

    def hartree(p):
        Q = 1.0 - cumulative_trapezoid(p, z, initial=0)
        return F * cumulative_trapezoid(Q, z, initial=0), Q

    p = z**2 * np.exp(-1.6 * z / length)
    p /= integral(p)
    v_s, Q = hartree(p)
    off = np.full(N - 1, -0.5 / (mz * h * h))
    converged = False
    for _ in range(200):
        diag = 1.0 / (mz * h * h) + (v_s + v_dep)[1:-1]
        val, vec = eigh_tridiagonal(diag, off, select="i", select_range=(0, 0))
        psi = np.zeros(N + 2)
        psi[1:-1] = vec[:, 0] / np.sqrt(h)
        p = psi**2
        v_new, Q = hartree(p)
        change = np.max(np.abs(v_new - v_s)) / (F * length)
        if change < 1e-8:
            converged = True
            break
        v_s = 0.5 * v_s + 0.5 * v_new
    assert converged
    return dict(E=val[0], T=np.sum(np.diff(psi) ** 2) / (2 * mz * h),
                Vs=integral(p * v_s), Vd=integral(p * v_dep), Vinf=v_s[-1],
                zmean=integral(z * p), psi=psi, p=p, Q=Q, V=v_s, F=F)


def bound_levels(potential, mass):
    """Nodes of the solution at the continuum edge = number of bound levels."""
    w = 2 * mass * h * h * (potential - potential[-1])
    a, b, nodes = 0.0, 1.0, 0
    for i in range(1, N + 1):
        a, b = b, (2 + w[i]) * b - a
        nodes += a * b < 0
    return int(nodes + (b * (b - a) < 0))   # last term: a node beyond the grid


# Scaling with density and the one-fifth law
densities_cm2 = np.array([1e11, 2e11, 4e11, 8e11])
runs = [solve(d * PER_CM2) for d in densities_cm2]


def exponents(key):
    return np.diff(np.log([r[key] for r in runs])) / np.diff(np.log(densities_cm2))


for key in ("E", "T", "Vs", "Vinf"):
    assert np.allclose(exponents(key), 2 / 3, atol=5e-4)
assert np.allclose(exponents("zmean"), -1 / 3, atol=5e-4)
fractions = np.array([r["T"] / r["E"] for r in runs])
assert np.allclose(fractions, 0.2, atol=1e-4)

s = runs[2]
L = natural_length(ns)
unit = 1 / (mz * L**2)
eps0, vinf = s["E"] / unit, s["Vinf"] / unit
delta = vinf - eps0

# Virial chain, pair integral, plateau and force on the wall
z_force = s["F"] * integral(z * s["p"] * s["Q"])
assert abs(z_force / (2 * s["T"]) - 1) < 5e-4
assert abs(z_force / (0.5 * s["Vs"]) - 1) < 5e-4
keep = np.arange(0, N + 2, 4)
keep = keep[z[keep] < 25 * L]
zc, weight = z[keep], s["p"][keep] * 4 * h
pair = s["F"] * weight @ np.minimum.outer(zc, zc) @ weight
assert abs(pair / s["Vs"] - 1) < 2e-3
assert abs(s["Vinf"] / (s["F"] * s["zmean"]) - 1) < 1e-4
wall_force = (s["psi"][1] / h) ** 2 / (2 * mz)
assert abs(wall_force / (s["F"] / 2) - 1) < 2e-3


# Total energy: kinetic part plus field energy in the semiconductor
def energy_per_electron(r):
    return r["T"] + 0.5 * r["F"] * integral(r["Q"] ** 2)


total = energy_per_electron(s)
assert abs(total / s["E"] - 0.6) < 3e-4
lo, hi = 0.98 * ns, 1.02 * ns
slope = (hi * energy_per_electron(solve(hi))
         - lo * energy_per_electron(solve(lo))) / (hi - lo)
assert abs(slope / s["E"] - 1) < 5e-4

# Variational upper bound from the trial function x exp(-b x/2)
mean_min = quad(lambda t: gammaincc(3, t) ** 2, 0, 60)[0]
b_grid = np.linspace(0.5, 4, 20001)
trial_total = np.min(b_grid**2 / 8 + mean_min / (2 * b_grid))
assert 1.0 < trial_total / (total / unit) < 1.1

# Filling of the subband, checked by counting plane-wave states in a square
fermi = np.pi * ns / (gv * m_par)
k_fermi = np.sqrt(2 * m_par * fermi)
side = 2 * np.pi * 300.0 / k_fermi
n = np.arange(-301, 302)
states = 2 * gv * np.count_nonzero(n[:, None] ** 2 + n[None, :] ** 2 <= 300.0**2)
assert abs(states / side**2 / ns - 1) < 5e-3
margin = s["Vinf"] - s["E"] - fermi
assert margin > 0

# Number of bound levels for the heavy and the light mass along z
heavy, light = bound_levels(s["V"], mz), bound_levels(s["V"], m_par)
assert heavy == 1 and light == 0

# Density at which the Fermi level reaches the plateau
ns_max = (gv * m_par * delta / np.pi) ** 3 * (4 * np.pi / kappa) ** 2 / mz
top = solve(ns_max)
assert abs(np.pi * ns_max / (gv * m_par) / (top["Vinf"] - top["E"]) - 1) < 5e-3

# Counterexample: depletion charge equal to ns
d = solve(ns, depletion=ns)
assert abs(d["T"] / (d["Vs"] / 4 + d["Vd"] / 2) - 1) < 5e-4
dep_fraction = d["T"] / d["E"]
assert 0.21 < dep_fraction < 1 / 3

# Sizes of neglected effects, with the Hartree potential held fixed
nodes_q, weights_q = np.polynomial.legendre.leggauss(12)
distance = np.abs(np.subtract.outer(zc, zc))
exchange = 0.0
for x, w in zip(nodes_q, weights_q):
    q = 0.5 * k_fermi * (x + 1)
    exchange -= 0.5 * k_fermi * w * (weight @ np.exp(-q * distance) @ weight) / kappa
inverse_z = integral(np.divide(s["p"], z, out=np.zeros_like(z), where=z > 0))
image = (kappa - kappa_ox) / (kappa + kappa_ox) / (4 * kappa) * inverse_z
n_dep = np.sqrt(kappa * acceptors_cm3 * PER_CM3 * gap_ev / HARTREE / (2 * np.pi))
depletion_shift = 4 * np.pi * n_dep / kappa * s["zmean"]
decay = np.sqrt(2 * m_ox * (barrier_ev / HARTREE - s["E"]))
penetration_shift = -(m_ox / (mz * decay)) * s["F"] / 2
tunnel_exponent = 2 * decay * oxide_nm / BOHR_NM
kT = sc.k * temperature / sc.e
r_s = m_par / (kappa * np.sqrt(np.pi * ns))


def show(label, value, unit_name="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit_name}".rstrip())


print("INPUTS (rough values, MOS on high-purity silicon)")
print(f"masses mz, m_par: {mz}, {m_par} electron masses; valleys: {gv}")
print(f"permittivity silicon, oxide: {kappa}, {kappa_ox}")
print(f"oxide barrier: {barrier_ev} eV; oxide mass: {m_ox}; thickness: {oxide_nm} nm")
print(f"gap: {gap_ev} eV; residual acceptors: {acceptors_cm3:.1e} cm^-3")
show("sheet density ns", ns_cm2, "cm^-2", ".2e")
show("temperature", temperature, "K", ".1f")
print("DENSITY SCAN: ns (cm^-2), E0 (eV), T (eV), T/E0, mean z (nm)")
for dens, r, f in zip(densities_cm2, runs, fractions):
    print(f"  {dens:.1e}  {r['E']*HARTREE:.5f}  {r['T']*HARTREE:.5f}"
          f"  {f:.5f}  {r['zmean']*BOHR_NM:.3f}")
print("exponents of E0 between neighbours:", np.round(exponents("E"), 4))
print("exponents of mean z between neighbours:", np.round(exponents("zmean"), 4))
print("PURE NUMBERS")
show("eigenvalue eps0", eps0)
show("plateau v_inf", vinf)
show("binding delta = v_inf - eps0", delta)
show("total energy per electron", total / unit)
show("trial-function total energy", trial_total)
show("total energy / E0", total / s["E"])
show("d(ns * total)/d(ns) / E0", slope / s["E"])
show("wall force / F", wall_force / s["F"])
print("WORKED EXAMPLE")
show("natural length L", L * BOHR_NM, "nm", ".3f")
show("natural energy", unit * HARTREE, "eV", ".5f")
show("field at wall, silicon side", s["F"] * MV_CM, "MV/cm")
show("E0", s["E"] * HARTREE, "eV", ".5f")
show("kinetic energy T", s["T"] * HARTREE, "eV", ".5f")
show("mean potential energy", s["Vs"] * HARTREE, "eV", ".5f")
show("plateau V_inf", s["Vinf"] * HARTREE, "eV", ".5f")
show("mean distance", s["zmean"] * BOHR_NM, "nm", ".3f")
show("mean distance converted", s["zmean"] * BOHR_NM * 10, "angstrom", ".2f")
show("Fermi energy above E0", fermi * HARTREE, "eV", ".5f")
show("plateau minus Fermi level, no depletion charge", margin * HARTREE, "eV", ".5f")
print(f"bound levels, heavy and light mass along z: {heavy}, {light}")
show("density ceiling, no depletion charge", ns_max / PER_CM2, "cm^-2", ".2e")
show("T/E0 with depletion charge equal to ns", dep_fraction)
print("NEGLECTED EFFECTS (estimates at fixed Hartree potential)")
show("exchange shift at subband bottom, silicon permittivity only", exchange * HARTREE, "eV", ".5f")
show("density parameter r_s, silicon permittivity only", r_s, "", ".2f")
show("image shift, thick-oxide limit", image * HARTREE, "eV", ".5f")
show("residual depletion density", n_dep / PER_CM2, "cm^-2", ".2e")
show("residual depletion shift", depletion_shift * HARTREE, "eV", ".5f")
show("penetration shift", penetration_shift * HARTREE, "eV", ".5f")
show("oxide field", s["F"] * MV_CM * kappa / kappa_ox, "MV/cm", ".3f")
show("oxide tunnelling exponent", tunnel_exponent, "", ".0f")
show("thermal energy kT", kT, "eV", ".6f")
show("thermal factor at plateau, no depletion charge", np.exp(-margin * HARTREE / kT), "", ".1e")
print("all assertions hold")
```

Running it gives:

```
INPUTS (rough values, MOS on high-purity silicon)
masses mz, m_par: 0.92, 0.19 electron masses; valleys: 2
permittivity silicon, oxide: 11.7, 3.9
oxide barrier: 3.1 eV; oxide mass: 0.5; thickness: 10.0 nm
gap: 1.1 eV; residual acceptors: 1.0e+12 cm^-3
sheet density ns: 4.00e+11 cm^-2
temperature: 1.0 K
DENSITY SCAN: ns (cm^-2), E0 (eV), T (eV), T/E0, mean z (nm)
  1.0e+11  0.00923  0.00185  0.20000  6.744
  2.0e+11  0.01466  0.00293  0.20000  5.353
  4.0e+11  0.02326  0.00465  0.20000  4.249
  8.0e+11  0.03693  0.00739  0.20000  3.372
exponents of E0 between neighbours: [0.6667 0.6667 0.6667]
exponents of mean z between neighbours: [-0.3333 -0.3333 -0.3333]
PURE NUMBERS
eigenvalue eps0: 1.5837
plateau v_inf: 1.7893
binding delta = v_inf - eps0: 0.2056
total energy per electron: 0.9502
trial-function total energy: 0.9645
total energy / E0: 0.6000
d(ns * total)/d(ns) / E0: 1.0000
wall force / F: 0.5000
WORKED EXAMPLE
natural length L: 2.375 nm
natural energy: 0.01469 eV
field at wall, silicon side: 0.0619 MV/cm
E0: 0.02326 eV
kinetic energy T: 0.00465 eV
mean potential energy: 0.01861 eV
plateau V_inf: 0.02628 eV
mean distance: 4.249 nm
mean distance converted: 42.49 angstrom
Fermi energy above E0: 0.00252 eV
plateau minus Fermi level, no depletion charge: 0.00050 eV
bound levels, heavy and light mass along z: 1, 0
density ceiling, no depletion charge: 6.89e+11 cm^-2
T/E0 with depletion charge equal to ns: 0.2824
NEGLECTED EFFECTS (estimates at fixed Hartree potential)
exchange shift at subband bottom, silicon permittivity only: -0.01214 eV
density parameter r_s, silicon permittivity only: 2.74
image shift, thick-oxide limit: 0.00507 eV
residual depletion density: 3.77e+09 cm^-2
residual depletion shift: 0.00025 eV
penetration shift: -0.00026 eV
oxide field: 0.186 MV/cm
oxide tunnelling exponent: 127
thermal energy kT: 0.000086 eV
thermal factor at plateau, no depletion charge: 3.0e-03
all assertions hold
```
